**Free-vacancy activation energy with trivalent and divalent dopants**

The program tests the law A = E/(1 + v/d + v/p), where A is the apparent energy of free vacancies, E the binding energy, and v, d and p the free vacancies, bare dopants and pairs per cation. If each dopant binds at most one vacancy and the dopants alone set the number of vacancies, A tends at low temperature to E for trivalent dopants and to E/2 for divalent ones. A divalent dopant that can bind a second vacancy has a different low-temperature limit. Explicit placement of vacancies on a small periodic fluorite lattice confirms the state counting. Canonical sums with a million dopants or more confirm the populations, slopes, doping dependence, crossover and effect of donors. Further assertions cover small closed cells, relaxation near equilibrium and the lowering of the escape barrier by a field. At 400 K and 10 ppm doping, the output gives A = 0.477 eV for dysprosium with E = 0.50 eV, and 0.400 eV for a divalent dopant with E = 0.80 eV. Donors amounting to 1 % of the divalent dopants raise the latter to 0.75 eV. The material parameters are rough. The screening figures are Debye–Hückel estimates for bulk material, and the one at 1 % doping lies outside the range where such an estimate is reliable.

## Check in Python

```python
# RESULT UNDER TEST
# In an oxide MO2, vacancies (charge +2) pair with dopants (charge -q).
# The free-vacancy fraction v has apparent energy A = -d ln v / d(1/kT):
#   A = E/(1 + v/d + v/p), tending on cooling to E for q=1 and
#   to E/2 for q=2, if each dopant binds at most one vacancy.
# c: dopants per cation; m = q*c/2: all vacancies per cation;
# p = m-v: pairs; d = c-m+v: bare dopants; E: binding energy (eV);
# K = (s/z) exp(-E/kT): dissociation constant per cation;
# z: anion sites next to a dopant; s: free anion sites per cation.
# Energies are in eV, lengths in nm, temperatures in K.
import itertools
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar

k_B = const.k / const.e
lattice = 0.51            # rough cubic hafnium-oxide lattice constant
permittivity = 25.0       # rough static relative permittivity
doping = 1.0e-5
binding = {1: 0.5, 2: 0.8}
migration = 0.7
attempt = 1.0e13          # 1/s
T_main = 400.0
thickness = 10.0
names = {1: "Dy (3+)", 2: "divalent"}
cation_density = 4 / lattice**3
coulomb = const.e / (4*np.pi*const.epsilon_0) * 1e9 / permittivity

# Fluorite geometry in units of a quarter lattice constant, period 8.
anions = list(itertools.product(range(1, 8, 2), repeat=3))
cations = [r for r in itertools.product(range(0, 8, 2), repeat=3)
           if (sum(r)//2) % 2 == 0]


def adjacent(anion, cation):
    return all((x-y) % 8 in (1, 7) for x, y in zip(anion, cation))


first_shell = [a for a in anions if adjacent(a, (0, 0, 0))]
z = len(first_shell)
sharing = sum(any(adjacent(a, r) for a in first_shell)
              for r in cations if r != (0, 0, 0))
sites_per_cation = len(anions) / len(cations)
assert all(sum(adjacent(a, r) for a in anions) == z for r in cations)


@lru_cache(maxsize=None)
def log_binomials(n, k_max):
    k = np.arange(1, k_max+1, dtype=float)
    return np.concatenate(([0.0], np.cumsum(np.log((n-k+1)/k))))


def canonical_free(E, kT, n_dopants, n_vacancies, n_sites):
    """Mean number of free vacancies from the sum over all pair numbers."""
    free = np.arange(n_vacancies+1)
    pairs = n_vacancies - free
    log_weight = (log_binomials(n_dopants, n_vacancies)[pairs]
                  + pairs*(np.log(z)+E/kT)
                  + log_binomials(n_sites, n_vacancies)[free])
    weight = np.exp(log_weight-log_weight.max())
    return float(np.dot(free, weight)/weight.sum())


def dissociation(E, kT, c=doping):
    return (sites_per_cation-z*c)/z*np.exp(-E/kT)


def mass_action(K, c, m):
    b = c-m+K
    return 2*K*m/(b+np.sqrt(b*b+4*K*m))


def free_fraction(q, kT, c=doping, E=None, m=None):
    E = binding[q] if E is None else E
    m = q*c/2 if m is None else m
    return mass_action(dissociation(E, kT, c), c, m)


def formula_slope(q, kT, c=doping, m=None):
    m = q*c/2 if m is None else m
    v = free_fraction(q, kT, c, m=m)
    return binding[q]/(1+v/(c-m+v)+v/(m-v))


def measured_slope(function, kT):
    beta, h = 1/kT, 1e-3/kT
    return -(np.log(function(1/(beta+h)))
             - np.log(function(1/(beta-h))))/(2*h)


# Explicit placement of vacancies around two separated dopants.
tags = [1 if adjacent(a, (0, 0, 0)) else 2 if adjacent(a, (4, 4, 4))
        else 0 for a in anions]
for number in (1, 2):
    total = weighted = 0.0
    for chosen in itertools.combinations(tags, number):
        occupied = [t for t in chosen if t]
        if len(set(occupied)) < len(occupied):
            continue
        w = np.exp(len(occupied)*0.5/0.2)
        total += w
        weighted += w*(number-len(occupied))
    counted = canonical_free(0.5, 0.2, 2, number, tags.count(0))
    assert abs(weighted/total-counted) < 1e-11

# Large canonical sums against mass action and the slope formula.
N = 1_000_000
N_cations = round(N/doping)


def large_sum(q, kT, factor=1, vacancies=None):
    n = factor*N
    m = q*n//2 if vacancies is None else vacancies
    sites = round(sites_per_cation*N_cations-z*n)
    return canonical_free(binding[q], kT, n, m, sites)/N_cations


for q in (1, 2):
    for T in (400.0, 600.0, 1500.0):
        kT = k_B*T
        assert abs(large_sum(q, kT)/free_fraction(q, kT)-1) < 1e-3
        slope = measured_slope(lambda x: large_sum(q, x), kT)
        assert abs(slope-formula_slope(q, kT)) < 1e-3
assert abs(measured_slope(lambda x: large_sum(1, x), k_B*300)
           - binding[1]) < 0.002
assert abs(measured_slope(lambda x: large_sum(2, x), k_B*400)
           - binding[2]/2) < 0.002

kT = k_B*T_main
doubling = {q: large_sum(q, kT, 2)/large_sum(q, kT) for q in (1, 2)}
assert abs(doubling[1]-1) < 0.05
assert abs(doubling[2]-np.sqrt(2)) < 0.005

crossover = {q: binding[q]/(k_B*np.log(
    (sites_per_cation-z*doping)/(z*doping))) for q in (1, 2)}
cross_free = {q: large_sum(q, k_B*crossover[q])/doping for q in (1, 2)}
assert abs(cross_free[1]-(np.sqrt(4.25)-1.5)/2) < 1e-3
assert abs(cross_free[2]-(np.sqrt(5)-1)/2) < 1e-3

# Donors at one percent of the divalent dopants leave spare traps.
donor_ratio = 0.01
n_vac = round(N*(1-donor_ratio/2))
donor_slope = measured_slope(
    lambda x: large_sum(2, x, vacancies=n_vac), kT)
assert abs(donor_slope-formula_slope(
    2, kT, m=doping*(1-donor_ratio/2))) < 2e-3
assert donor_slope > 0.85*binding[2]

# A small closed divalent cell.
side = 100.0
cell_cations = round(side**2*thickness*cation_density)
cell_dopants = round(cell_cations*doping)
cell_sites = round(sites_per_cation*cell_cations-z*cell_dopants)


def cell_free(x):
    return canonical_free(binding[2], x, cell_dopants,
                          cell_dopants, cell_sites)


cell_slope = measured_slope(cell_free, kT)
assert cell_slope > 0.95*binding[2]

# Relaxation toward equilibrium after a small disturbance.
release_time, relaxation_time = {}, {}
for q in (1, 2):
    m, K = q*doping/2, dissociation(binding[q], kT)
    v_eq = free_fraction(q, kT)
    speedup = 1+(2*v_eq+doping-m)/K
    release_time[q] = np.exp((migration+binding[q])/kT)/attempt
    relaxation_time[q] = release_time[q]/speedup

    def rate(t, y):
        v = y*v_eq
        return ((m-v)-v*(doping-m+v)/K)/(v_eq*speedup)

    run = solve_ivp(rate, (0, 1), [1.001], method="LSODA",
                    rtol=1e-10, atol=1e-13)
    assert abs((run.y[0, -1]-1)/0.001-np.exp(-1)) < 2e-3


# Debye-Hueckel estimate of the lowered free energy of dissociation.
def screening_shift(q, x, v, c):
    m = q*c/2
    strength = 4*v+q*q*(c-m+v)+(2-q)**2*(m-v)
    kappa = np.sqrt(4*np.pi*coulomb*cation_density*strength/x)
    return coulomb*kappa/2*(4+q*q-(2-q)**2)


def screened_free(q, x):
    v = free_fraction(q, x)
    for _ in range(200):
        E_eff = binding[q]-screening_shift(q, x, v, doping)
        v = free_fraction(q, x, E=E_eff)
    return v


cloud = quad(lambda r: 0.3**2*np.exp(-0.3*r), 0, np.inf)[0]
assert abs(cloud-0.3) < 1e-9
screened_slope = {q: measured_slope(lambda x: screened_free(q, x), kT)
                  for q in (1, 2)}
v_s = screened_free(1, kT)
shift_s = screening_shift(1, kT, v_s, doping)
estimate = (binding[1]-1.5*shift_s)/(
    1+v_s/(doping/2+v_s)+v_s/(doping/2-v_s))
assert abs(screened_slope[1]-estimate) < 0.01
heavy = 0.01
heavy_shift = screening_shift(1, kT, free_fraction(1, kT, heavy), heavy)


# More distant Coulomb pairs, relative to nearest-neighbour pairs.
def distant_weight(q):
    radius = q*coulomb/kT
    half = int(2*radius/lattice)+2
    axis = (np.arange(-half, half)+0.5)*lattice/2
    X, Y, Z = np.meshgrid(axis, axis, axis)
    r = np.sqrt(X*X+Y*Y+Z*Z)
    nearest = np.sqrt(3)*lattice/4
    r = r[(r > 1.01*nearest) & (r < radius)]
    return np.exp((2*q*coulomb/r-binding[q])/kT).sum()/z


# Barrier lowering for a vacancy leaving a charged dopant in a field.
def field_lowering(q, field_MV_cm):
    return 2*np.sqrt(2*q*coulomb*2*field_MV_cm*0.1)


for q in (1, 2):
    for F in (0.01, 1.0):
        top = minimize_scalar(
            lambda r: 2*q*coulomb/r+2*F*0.1*r,
            bounds=(0.05, 50), method="bounded",
            options={"xatol": 1e-9})
        assert abs(top.fun-field_lowering(q, F)) < 1e-7

print(f"Lattice constant: {lattice:.2f} nm")
print(f"Cation density: {cation_density*1e21:.3e} cm^-3")
print(f"Relative permittivity: {permittivity:.0f}")
print(f"Dopants per cation: {doping*1e6:.0f} ppm")
print(f"Adjacent anion sites z: {z}")
print(f"Free anion sites per cation s: "
      f"{sites_per_cation-z*doping:.5f}")
print(f"Temperature: {T_main:.0f} K; kT: {kT:.5f} eV")
print(f"Migration energy: {migration:.2f} eV")
print(f"Attempt frequency: {attempt:.1e} 1/s")
for q in (1, 2):
    v = free_fraction(q, kT)
    print(f"--- {names[q]}, binding {binding[q]:.2f} eV")
    print(f"K per cation: {dissociation(binding[q], kT):.3e}")
    print(f"Free vacancies per cation: {v:.3e}")
    print(f"Free vacancies per dopant: {v/doping:.3e}")
    print(f"Free density: {v*cation_density*1e21:.3e} cm^-3")
    print("A at 300, 400, 600, 1500 K: " + ", ".join(
        f"{formula_slope(q, k_B*T):.4f}"
        for T in (300, 400, 600, 1500)) + " eV")
    print(f"Transport energy at 400 K: "
          f"{migration+formula_slope(q, kT):.3f} eV")
    print(f"Crossover temperature: {crossover[q]:.0f} K")
    print(f"Free per dopant at crossover: {cross_free[q]:.4f}")
    print(f"Free-density ratio, doubled doping: {doubling[q]:.4f}")
    print(f"Release time: {release_time[q]:.3e} s")
    print(f"Relaxation time: {relaxation_time[q]:.3e} s")
    print(f"A with screening estimate: {screened_slope[q]:.4f} eV")
    print(f"Distant/near pair weight: {distant_weight(q):.3e}")
    print(f"Barrier lowering, 0.01 MV/cm: "
          f"{field_lowering(q, 0.01):.4f} eV")
    print(f"Barrier lowering, 1 MV/cm: "
          f"{field_lowering(q, 1.0):.4f} eV")
print("--- Limits of the model at 400 K")
print(f"Dy screening shift at 1 % doping: {heavy_shift:.3f} eV")
print(f"Cations sharing an anion with a dopant: {sharing}")
print(f"Chance of a dopant neighbour: {sharing*doping:.2e}")
print(f"Donors per divalent dopant: {donor_ratio:.2f}")
print(f"Divalent A with these donors: {donor_slope:.4f} eV")
print(f"Small cell: {side:.0f} x {side:.0f} x {thickness:.0f} nm")
print(f"Divalent dopants in small cell: {cell_dopants}")
print(f"Mean free vacancies in small cell: {cell_free(kT):.3e}")
print(f"Divalent A in small closed cell: {cell_slope:.4f} eV")
area = 10/(free_fraction(2, kT)*cation_density*thickness)*1e-6
print(f"Film area with 10 free, divalent: {area:.2f} um^2")
print("success")
```

Output:

```
Lattice constant: 0.51 nm
Cation density: 3.015e+22 cm^-3
Relative permittivity: 25
Dopants per cation: 10 ppm
Adjacent anion sites z: 8
Free anion sites per cation s: 1.99992
Temperature: 400 K; kT: 0.03447 eV
Migration energy: 0.70 eV
Attempt frequency: 1.0e+13 1/s
--- Dy (3+), binding 0.50 eV
K per cation: 1.254e-07
Free vacancies per cation: 1.195e-07
Free vacancies per dopant: 1.195e-02
Free density: 3.604e+15 cm^-3
A at 300, 400, 600, 1500 K: 0.4998, 0.4772, 0.1514, 0.0010 eV
Transport energy at 400 K: 1.177 eV
Crossover temperature: 573 K
Free per dopant at crossover: 0.2808
Free-density ratio, doubled doping: 1.0236
Release time: 1.316e+02 s
Relaxation time: 3.076e+00 s
A with screening estimate: 0.4609 eV
Distant/near pair weight: 6.274e-03
Barrier lowering, 0.01 MV/cm: 0.0304 eV
Barrier lowering, 1 MV/cm: 0.3036 eV
--- divalent, binding 0.80 eV
K per cation: 2.081e-11
Free vacancies per cation: 1.442e-08
Free vacancies per dopant: 1.442e-03
Free density: 4.347e+14 cm^-3
A at 300, 400, 600, 1500 K: 0.4000, 0.3997, 0.3862, 0.0147 eV
Transport energy at 400 K: 1.100 eV
Crossover temperature: 917 K
Free per dopant at crossover: 0.6180
Free-density ratio, doubled doping: 1.4146
Release time: 7.928e+05 s
Relaxation time: 5.719e+02 s
A with screening estimate: 0.4041 eV
Distant/near pair weight: 1.887e-03
Barrier lowering, 0.01 MV/cm: 0.0429 eV
Barrier lowering, 1 MV/cm: 0.4293 eV
--- Limits of the model at 400 K
Dy screening shift at 1 % doping: 0.290 eV
Cations sharing an anion with a dopant: 12
Chance of a dopant neighbour: 1.20e-04
Donors per divalent dopant: 0.01
Divalent A with these donors: 0.7464 eV
Small cell: 100 x 100 x 10 nm
Divalent dopants in small cell: 30
Mean free vacancies in small cell: 1.881e-03
Divalent A in small closed cell: 0.7992 eV
Film area with 10 free, divalent: 2.30 um^2
success
```
